\section*{Retardation in 13.5 nm photoabsorption by a 0.1 nm orbital}

\section*{Problem}

An electron occupies an orbital of radius $0.1$ nm and absorbs light of wavelength $13.5$ nm. The dipole approximation replaces the light wave $e^{ikz}$ by 1 across the orbital. A quick estimate of the resulting error runs as follows: the first-order correction cancels in the angle-integrated cross section, so the error is about $(ka)^2$, where $k$ is the photon wavenumber and $a$ the orbital radius.

(a) Does the first-order term cancel, and where does it remain visible? (b) Which factor multiplies $(ka)^2$? (c) How large is the correction, and does it matter for exposing a resist film?

\section*{Model and conventions}

Hartree atomic units are used, with $c=137.036$. One nonrelativistic electron moves in the potential $-\beta/r$. Its initial orbital is $\phi\propto e^{-\beta r}$, with energy $-\beta^2/2$. The radial density $r^2e^{-2\beta r}$ peaks where $2r-2\beta r^2=0$, so the most probable radius is $a=1/\beta$. This is the radius set to $0.1$ nm.

A photon of energy $\omega=ck$ travels along $z$, polarized along $x$. The photoelectron has momentum $p$, equal to its speed $v$ in these units. Energy conservation, $p^2/2=\omega-\beta^2/2$, gives
\begin{equation}
S\equiv p^2+\beta^2=2\omega .
\end{equation}
By the golden rule, the cross section at fixed $\omega$ is proportional to $|\langle f|e^{ikz}\partial_x|\phi\rangle|^2$ summed over final directions. We seek $\delta=\sigma/\sigma_{\rm dipole}-1$, in which the common prefactor drops out.

\section*{Solution}

\subsection*{(a) The first-order term}

Let $\mathbf n=\mathbf r/r$. Since $\partial_x e^{-\beta r}=-\beta n_x e^{-\beta r}$, the final state is projected, apart from the constant $-\beta$, onto
\begin{equation}
e^{-\beta r}\left[n_x+ikr\,n_xn_z-\tfrac12k^2r^2\,n_xn_z^2+\dots\right].
\end{equation}
The expansion is useful because the exponential confines $r$ to a few $a$, where $kr$ is small.

The first angular function has $l=1$. The second has $l=2$, because $xz$ satisfies Laplace's equation. The third is mixed: $\nabla^2(xz^2)=2x$ and $\nabla^2(xr^2)=10x$, so $xz^2-xr^2/5$ is harmonic with $l=3$. The $l=1$ part of $n_xn_z^2$ is therefore $n_x/5$.

Summing over all photoelectron directions is equivalent to summing over all partial waves $(F_l/r)Y_{lm}$ of the same energy, where the $F_l$ have equal amplitude at large $r$. Different $l$ do not interfere in this sum. The term of order $k$ in the cross section would be a product of $l=1$ and $l=2$ amplitudes, so it vanishes. This argument uses the central potential.

Define
\begin{equation}
D_1=\!\int_0^\infty\! F_1re^{-\beta r}dr,\quad
D_2=\!\int_0^\infty\! F_2r^2e^{-\beta r}dr,\quad
D_3=\!\int_0^\infty\! F_1r^3e^{-\beta r}dr .
\end{equation}
The $l=1$ amplitude is $n_x(D_1-k^2D_3/10)$ and the $l=2$ amplitude has magnitude $k\,n_xn_zD_2$. The $l=3$ amplitude is of order $k^2$, so its square is of order $k^4$ and is dropped.

The angular averages are $\langle n_x^2\rangle=1/3$ and $\langle n_x^4\rangle=1/5$. Averaging $n_x^2(n_x^2+n_y^2+n_z^2)=n_x^2$ gives $1/5+2\langle n_x^2n_z^2\rangle=1/3$, hence $\langle n_x^2n_z^2\rangle=1/15$. Therefore
\begin{equation}
\sigma\propto\frac13\left(D_1^2-\frac{k^2}{5}D_1D_3\right)+\frac{k^2}{15}D_2^2,
\end{equation}
and division by the dipole value $D_1^2/3$ gives
\begin{equation}
\delta=\frac{k^2}{5}\left[\left(\frac{D_2}{D_1}\right)^2-\frac{D_3}{D_1}\right].
\label{delta}
\end{equation}
The first term is the squared $l=2$ amplitude. The second is interference between the dipole amplitude and its own second-order correction.

\subsection*{(b) The factor}

The radial waves obey
\begin{equation}
F_l''+\left[p^2+\frac{2\beta}{r}-\frac{l(l+1)}{r^2}\right]F_l=0 .
\end{equation}
Let $J(\lambda)=\int_0^\infty rF_1e^{-\lambda r}dr$. Then $D_1=J(\beta)$ and $D_3=J''(\beta)$. Multiply the $l=1$ equation by $r^2e^{-\lambda r}$ and integrate. Two integrations by parts move the derivatives onto
\begin{equation}
(r^2e^{-\lambda r})''=(2-4\lambda r+\lambda^2r^2)e^{-\lambda r},
\end{equation}
with no boundary terms, since $F_1\propto r^2$ near the origin. The constant 2 cancels the centrifugal term. With $\int r^2F_1e^{-\lambda r}dr=-J'$, what remains is
\begin{equation}
-(\lambda^2+p^2)J'+(2\beta-4\lambda)J=0,\qquad
\frac{J'}{J}=\frac{2\beta-4\lambda}{\lambda^2+p^2}.
\end{equation}
At $\lambda=\beta$ this is $J'/J=-2\beta/S$. The identity $J''/J=(J'/J)^2+(J'/J)'$ then gives
\begin{align}
\frac{D_3}{D_1}&=\frac{4\beta^2}{S^2}+\left[-\frac4S-\frac{2\beta(2\beta-4\beta)}{S^2}\right]\nonumber\\
&=\frac{8\beta^2-4S}{S^2}=\frac{4(\beta^2-p^2)}{S^2}.
\end{align}

For $D_2$, obtain $F_2$ from $F_1$ by
\begin{equation}
F_2=K\left[-F_1'+WF_1\right],\qquad W=\frac2r-\frac\beta2 .
\label{ladder}
\end{equation}
To see that this solves the $l=2$ equation, note that
\begin{equation}
W^2\pm W'=\frac{4\mp2}{r^2}-\frac{2\beta}{r}+\frac{\beta^2}{4}.
\end{equation}
With $A=-d/dr+W$ and $A^\dagger=d/dr+W$, the product $A^\dagger A=-d^2/dr^2+W^2+W'$ is the $l=1$ radial operator plus $\beta^2/4$. The product $AA^\dagger=-d^2/dr^2+W^2-W'$ is the $l=2$ operator plus the same constant. From $A^\dagger AF_1=(p^2+\beta^2/4)F_1$ it follows, on applying $A$, that $AF_1$ solves the $l=2$ equation. Since $F_1\propto r^2$ near the origin, $AF_1$ vanishes there, whereas the irregular $l=2$ solution grows as $r^{-2}$; so $AF_1$ is the regular solution.

At large $r$, $F_1\to\sin\Phi$, $F_1'\to p\cos\Phi$ and $W\to-\beta/2$. Equal amplitudes require
\begin{equation}
K=\frac{1}{\sqrt{p^2+\beta^2/4}}=\frac{2}{\sqrt{4p^2+\beta^2}} .
\end{equation}
Insert \eqref{ladder} in $D_2$ and integrate the derivative term by parts:
\begin{align}
D_2&=K\int_0^\infty\left[(2r-\beta r^2)+2r-\tfrac12\beta r^2\right]F_1e^{-\beta r}dr\nonumber\\
&=K\left[4J+\tfrac32\beta J'\right]_{\lambda=\beta}
=KD_1\left(4-\frac{3\beta^2}{S}\right)
=KD_1\frac{4p^2+\beta^2}{S}.
\end{align}
Thus $D_2/D_1=2\sqrt{4p^2+\beta^2}/S$. Equation \eqref{delta} becomes
\begin{equation}
\delta=\frac{k^2}{5S^2}\left[16p^2+4\beta^2-4\beta^2+4p^2\right]=\frac{4k^2p^2}{S^2}.
\end{equation}
Two readings follow. With $S=2\omega$ and $k=\omega/c$,
\begin{equation}
\delta=\left(\frac vc\right)^2 .
\end{equation}
With $t=(pa)^2$ and $S=(1+t)/a^2$,
\begin{equation}
\delta=(ka)^2\,\frac{4t}{(1+t)^2}.
\end{equation}
Because $(1+t)^2-4t=(1-t)^2\ge0$, the factor never exceeds 1 in this model at order $k^2$. It equals 1 at $pa=1$ and falls to $0.64$ at $pa=0.5$ and at $pa=2$. Hence $(ka)^2$ is a ceiling. For a fast photoelectron, $pa\gg1$, the result tends to $(2k/p)^2$: the length that matters is then $2/p$, not the orbital radius.

\subsection*{(c) The numbers}

The radius is $a=1.8897$ bohr and the photon energy is $91.84$ eV, or $\omega=3.3751$ hartree. Hence $k=0.02463$ bohr$^{-1}$ and $ka=0.04654$, which gives $(ka)^2=0.217$ percent. The momentum is
\begin{equation}
p=\sqrt{2(3.3751)-(0.5292)^2}=2.544 .
\end{equation}
With $pa=4.807$, the factor is $4(23.1)/(24.1)^2=0.159$, so
\begin{equation}
\delta=0.159\times0.217\ \text{percent}=0.0345\ \text{percent}.
\end{equation}
The squared $l=2$ amplitude supplies $0.0279$ percent and the second-order interference $0.0066$ percent. The correction is thus about $0.03$ percent, one sixth of the quick estimate.

The cancelled first-order term survives in the photoelectron directions. Write $F_2\to\sin(\Phi-\pi/2+\Delta)=-\cos(\Phi+\Delta)$, where $\Delta$ is the difference of the Coulomb phases. Comparison with \eqref{ladder} at large $r$ gives $\cos\Delta=Kp$. An outgoing partial wave carries $(-i)^l$ and its Coulomb phase, so the amplitude along $\mathbf n$ is proportional to $n_x[D_1+k\cos\theta\,D_2e^{i\Delta}]$, with $\cos\theta=n_z$. To first order its square is proportional to $n_x^2(1+\kappa\cos\theta)$, where
\begin{equation}
\kappa=2k\frac{D_2}{D_1}\cos\Delta=2kK^2p\,\frac{4p^2+\beta^2}{S}=\frac{8kp}{S}=\frac{4v}{c}=7.4\ \text{percent}.
\end{equation}
Averaging $n_x^2$ over azimuth leaves the weight $1-\cos^2\theta$. The forward hemisphere receives the fraction $(2/3+\kappa/4)/(4/3)=1/2+3\kappa/16$, or $51.4$ percent. What it gains, the backward hemisphere loses.

\section*{A few cases at 13.5 nm}

\begin{center}
\begin{tabular}{lcc}
\hline
Case & Binding (eV) & $\delta$ (percent)\\
\hline
1s, most probable radius 0.1 nm & 3.8 & 0.034\\
1s, rms radius 0.1 nm & 11.4 & 0.031\\
First case, final charge 0 & 3.8 & 0.033\\
First case, final charge 1 & 3.8 & 0.036\\
2p, plane-wave final state & 15.2 & 0.040\\
\hline
\end{tabular}
\end{center}

In the second row $\sqrt3\,a=0.1$ nm, because $\langle r^2\rangle=3a^2$ for this orbital. In the next two rows the orbital and $p$ are held fixed while the charge felt by the outgoing electron is changed; these values come from numerical quadrature with Coulomb waves of $l=1$ to 3.

In the last row the orbital is $\mathbf r\,e^{-\beta' r}$ with $\beta'=2/a$, which again puts the most probable radius at $0.1$ nm. Its momentum density, summed over the three orientations, is proportional to $q^2/(q^2+\beta'^2)^6$. With $\mathbf q=\mathbf p-\mathbf k$ and the polarization factor $p_x^2$, the average over directions was done numerically. A plane wave ignores the pull of the ion, which can change $\delta$ appreciably for a p orbital, so this row gives only the order of magnitude.

\section*{What it means for a resist}

The first case binds its electron by $3.8$ eV, far below the roughly $10$ eV that binds the outermost electrons of typical organic molecules; deeper valence electrons are bound more strongly still. The rms reading, with $11.4$ eV, lies within the valence range and changes $\delta$ little. Real molecules also break the assumptions of a central potential and a single electron. The table sizes some changes of orbital and final charge, but not molecular shape, inner-shell absorption or electron correlation. The last can alter the cross section itself far more than retardation does here.

Take a film $40$ nm thick with an absorption coefficient of $5\ \mu\text{m}^{-1}$ and a dose of $30$ mJ/cm$^2$, all rough typical values. It absorbs $1-e^{-0.2}=18.1$ percent of the light. Raising the coefficient by the relative amount $\delta$ adds $0.2\,e^{-0.2}\,\delta=0.0056$ percentage points. The dose supplies $20.4$ photons per nm$^2$, so a square of side $10$ nm absorbs about $370$, with a relative shot noise of $1/\sqrt{370}=5.2$ percent. On this area, the relative change of the absorbed dose, $0.03$ percent, is negligible beside the photon noise. The relative noise falls as the square is made larger, while the change from retardation does not.

The value of $\delta$ is also not the full correction of order $(v/c)^2$. For kinetic energy $E$, relativity changes $p^2$ from $2E$ to $2E+E^2/c^2$, a relative shift of $E/(2c^2)=0.009$ percent, about a quarter of $\delta$. A complete result at this order needs relativistic wave functions as well as the retarded light wave. Their effect is not small beside $\delta$. For a weakly bound 1s electron and a fast photoelectron, Sauter's relativistic formula exceeds the nonrelativistic dipole value at the same photon energy by only about $(v/c)^2/8$. In that limit relativity cancels most of the retardation correction, so $\delta$ should not be read as the total error of a nonrelativistic dipole calculation.
